Comment on an argument that the random-phase approximation yields the exact C6

The argument under review

The argument runs as follows. Semilocal functionals give an interaction between distant neutral atoms that dies off with the overlap of the densities. The random-phase approximation (RPA) gives −C6/R^6, with C6 written as an integral over imaginary frequency of a product of two polarizabilities. That is the form of the exact Casimir–Polder expression. For hydrogen the exact Kohn–Sham orbitals are known, so nothing in the input is approximate. The argument concludes that the RPA C6 is exact, and in particular equal to 6.50 atomic units for two hydrogen atoms.

Assessment

The power law and the form of the integral are correct. The conclusion is not. The polarizability in the RPA integral is the time-dependent Hartree (TDH) one, and the argument identifies it with the exact polarizability without examining it. For hydrogen with exact orbitals the TDH polarizability is smaller than the exact one at every finite imaginary frequency, so the RPA coefficient is strictly too small.

Hartree atomic units are used. The nuclei are fixed, the Coulomb interaction is instantaneous, all orbitals are real, and R is large enough that overlap between the atoms, which falls exponentially, can be dropped.

1. The exact coefficient

Nucleus A is at the origin and nucleus B at R along z. The electrons sit at rA and rB, each measured from its own nucleus. With g(s) = 1/|R ẑ + s|, the four Coulomb terms between the atoms are

V = g(0) − g(−rA) − g(rB) + g(rB − rA).

Write |R ẑ + s|² = R²(1 + ε) with ε = 2s_z/R + s²/R², and use (1 + ε)^(−1/2) = 1 − ε/2 + 3ε²/8 − … :

g(s) = 1/R − s_z/R² + (3s_z² − s²)/(2R³) + …

The constants cancel in V (1 − 1 − 1 + 1 = 0), and so do the linear terms, since −zA + zB − (zB − zA) = 0. In the quadratic term the parts that contain one electron alone cancel, and the cross term of g(rB − rA) is left:

V = (rA·rB − 3 zA zB)/R³ = (xA xB + yA yB − 2 zA zB)/R³ = rAᵀ T rB,

T = diag(1, 1, −2)/R³, Tr T² = 6/R^6.

The first-order energy vanishes because a neutral spherical charge cloud has no field outside itself. For the same reason second-order terms in which one atom stays in its ground state vanish. Let n label the p states of an atom (the continuum included), with excitation energy ω_n and d_n = ⟨0|z|n_z⟩; by symmetry the x and y elements have the same value. V connects the ground state to the pairs (x, x), (y, y), (z, z), with squared weights 1, 1 and 4. So

E2 = −C6/R^6, C6 = 6 Σ_nm d_n² d_m²/(ω_n + ω_m). (1)

The R^−4 term of V couples a dipole on one atom to a quadrupole on the other and reaches (p, d) pairs. These are orthogonal to the (p, p) pairs, so there is no R^−7 cross term, and the first correction is of order R^−8.

The denominator is separated with partial fractions. For a, b > 0,

ab/[(a² + u²)(b² + u²)] = [ab/(b² − a²)] [1/(a² + u²) − 1/(b² + u²)],

and ∫0^∞ du/(a² + u²) = π/(2a) gives

∫0^∞ ab du/[(a² + u²)(b² + u²)] = [ab/(b² − a²)] (π/2) (b − a)/(ab) = π/[2(a + b)]. (2)

The case a = b follows by continuity. Define the polarizability at imaginary frequency,

α(iu) = Σ_n 2ω_n d_n²/(ω_n² + u²).

Inserting 1/(a + b) from (2) into (1) gives the prefactor 6 × (2/π) × (1/4), the 1/4 compensating the two factors 2 in αA αB:

C6 = (3/π) ∫0^∞ αA(iu) αB(iu) du. (3)

Here ω_n and d_n belong to the exact states of the isolated atoms.

2. The RPA energy as a determinant

Scale the electron–electron repulsion Ŵ by λ and adjust the local potential v_λ so that the density n stays fixed. The Hellmann–Feynman theorem gives dE/dλ = ⟨Ŵ⟩_λ + ∫n dv_λ/dλ. Integrating from the Kohn–Sham system (λ = 0, E = Ts + ∫n v_0) to the physical one (v_1 = v_ext) gives E = Ts + ∫n v_ext + ∫0^1 ⟨Ŵ⟩_λ dλ. Since ⟨Ŵ⟩_0 is the Hartree plus exchange energy, the correlation energy is Ec = ∫0^1 (⟨Ŵ⟩_λ − ⟨Ŵ⟩_0) dλ.

With v = 1/|r − r′|, Ŵ = ½∫∫ v [n̂(r) n̂(r′) − δ(r − r′) n̂(r)]. Put n̂ = n + δn̂. At fixed n the λ-dependent part of ⟨Ŵ⟩ is ½∫∫ v ⟨δn̂(r) δn̂(r′)⟩ = ½∫∫ v Σ_n ρ_n(r) ρ_n(r′), where ρ_n = ⟨0|n̂|n⟩ and a complete set of states has been inserted; the sum runs over excited states only, because ⟨0|δn̂|0⟩ = 0 and, for n ≠ 0, ⟨0|δn̂|n⟩ = ⟨0|n̂|n⟩. The density response, defined by δn = ∫χ δv_ext, is

χ(r, r′; iu) = −Σ_n ρ_n(r) [2ω_n/(ω_n² + u²)] ρ_n(r′).

Because ∫0^∞ 2ω du/(ω² + u²) = π, the fluctuation sum equals −(1/π)∫0^∞ χ du, and

Ec = −(1/2π) ∫0^1 dλ ∫0^∞ du Tr[v(χ_λ − χ0)]. (4)

Up to here nothing is approximated. Direct RPA is the replacement of χ_λ by the solution of

χ_λ = χ0 + λ χ0 v χ_λ, (5)

which says that the electrons respond as independent particles to the external potential plus the Hartree potential λ v δn of the induced density. At λ = 1 this is the TDH response.

Now let n label the orbital transitions of χ0, with ρ_n the product of an occupied and an empty orbital. Define

y_n = [2ω_n/(ω_n² + u²)]^½, K_nm = ∫∫ ρ_n(r) v ρ_m(r′), P = y K y,

with y a diagonal matrix. Then χ0 = −Σ ρ_n y_n² ρ_n. Try χ_λ = −Σ ρ_n y_n M_nm y_m ρ_m. The product χ0 v χ_λ has two minus signs and equals +Σ ρ y (P M) y ρ, so (5) becomes −M = −1 + λ P M, or M = (1 + λP)^−1. The trace is Tr[v χ_λ] = −Tr[P M]. For each eigenvalue p of the symmetric matrix P, ∫0^1 p dλ/(1 + λp) = ln(1 + p), so (4) becomes

Ec = (1/2π) ∫0^∞ du {ln det(1 + P) − Tr P}. (6)

The polarizability follows from the same M. A field F adds F z to the potential of an electron, the induced dipole is −∫z δn = αF, hence α = −∫∫ z χ z. With d_n = ∫ z ρ_n and a = y d,

α0 = aᵀ a, αTDH = aᵀ (1 + P)^−1 a. (7)

3. Two atoms in RPA

RPA needs input orbitals for the pair. The argument names the exact orbitals of hydrogen, which are those of a single atom, and does not say how the pair is to be described. The choice here is the orbitals of the isolated atoms, so that χ0 = χ0A + χ0B. For two hydrogen atoms this describes parallel spins, or one spin localized on each atom. It does not describe the spin-restricted singlet, where both electrons occupy the bonding orbital: the transition to the antibonding orbital moves charge from one atom to the other, its energy closes as R grows, and χ0 does not split into atomic parts. That case is excluded. With frozen spherical neutral densities the other terms of E carry no power of 1/R (the electrostatic terms cancel as in section 1, and interatomic exchange needs overlap), so the interaction energy ΔE is the change in (6). Input orbitals that relax with R are not analysed here.

Order the transitions by atom. With A = 1 + PA, B = 1 + PB, and Q = yA W yB, where W is the Coulomb matrix between transition densities on different atoms, 1 + P has diagonal blocks A and B and off-diagonal blocks Q and Qᵀ. Tr P = Tr PA + Tr PB, so that term drops out of ΔE. The block matrix factorizes as

[[A, Q], [Qᵀ, B]] = [[A, 0], [Qᵀ, 1]] · [[1, A^−1 Q], [0, B − Qᵀ A^−1 Q]],

as multiplying out confirms (the lower right block is Qᵀ A^−1 Q + B − Qᵀ A^−1 Q = B). Both factors are block triangular, so the determinant is det A · det B · det(1 − X) with X = B^−1 Qᵀ A^−1 Q. Subtracting the atoms,

ΔE = (1/2π) ∫0^∞ ln det(1 − X) du = −(1/2π) ∫0^∞ [Tr X + ½ Tr X² + …] du. (8)

W is the integral of g(rB − rA) over two transition densities. Each has zero total charge, because the orbitals are orthogonal, so terms of g that depend on one electron alone vanish and the leading term is again the cross term: W = dA T dBᵀ, with dA the matrix of x, y, z dipole elements (one row per transition). Cyclic reordering of the trace gives

Tr X = Tr[T (dAᵀ yA A^−1 yA dA) T (dBᵀ yB B^−1 yB dB)].

By (7) each bracket is the TDH polarizability tensor, which for a spherical atom is αTDH times the unit matrix. So Tr X = 6 αA,TDH αB,TDH/R^6 and Tr X² is of order R^−12. A and B do not mix transitions of different angular momentum, so there is again no R^−7 term. Then

ΔE = −C6,RPA/R^6 + O(R^−8), C6,RPA = (3/π) ∫0^∞ αA,TDH αB,TDH du. (9)

The fault in the argument is visible at this point. The factor 6/R^6 came from T alone. The intra-atomic matrices PA and PB entered through A^−1 and B^−1, and any rotationally symmetric choice of them that keeps A and B positive would give R^−6 and an integral of the shape (3). The form of the law therefore carries no information on whether the coefficient is right. What (9) does show is that, at leading order, RPA couples the two atoms in the same way as the exact theory; the difference between (9) and (3) lies wholly in the response of each isolated atom.

4. The hydrogen atom screens itself in RPA

A hydrogen atom has one electron, Ŵ has no pair to act on, and the exact Kohn–Sham potential is −1/r. The exact states are the orbitals, so χ_λ = χ0 for every λ and α0 of (7) is the exact α. Equation (5) adds to this the Hartree potential of the induced density, which is the electron repelling its own displaced charge. In the equation χ = χ0 + χ0 (v + fxc) χ, which defines the exchange-correlation kernel fxc, the choice fxc = −v reproduces χ = χ0, and RPA sets fxc = 0. In Hartree–Fock language the cancellation is explicit: the Coulomb and exchange operators built from an orbital φ give the same result on that orbital, φ(r) ∫ φ(r′)² v dr′.

The sign of the error can be proved. For any real vector c let ρ_c = Σ c_n ρ_n. In Fourier space

cᵀ K c = ∫ d³k/(2π)³ (4π/k²) |ρ_c(k)|²,

which is positive unless ρ_c = 0. For hydrogen ρ_c = φ0 Σ c_n φ_n; the 1s orbital φ0 has no zero and the φ_n are independent, so ρ_c = 0 requires c = 0. Thus K is positive definite, and so is P at finite u, where every y_n > 0. With eigenvalues p_k > 0 of P and components a_k of a,

α − αTDH = Σ_k a_k² [1 − 1/(1 + p_k)] = Σ_k a_k² p_k/(1 + p_k) > 0, (10)

and αTDH = Σ a_k²/(1 + p_k) > 0. The integrand of (9) lies below that of (3) at every finite u, so C6,RPA < C6 for two hydrogen atoms with exact orbitals. The same positivity makes ln(1 + p) − p negative, so (6) assigns the single atom a negative correlation energy where the exact value is zero.

The oscillator-strength sum rule does not detect the error. Factoring (ω² + u²)^−½ out of y on both sides turns (7) into

αTDH = 2 (ω^½ d)ᵀ [u² + ω^½ (ω + 2K) ω^½]^−1 (ω^½ d) = Σ_k f_k/(Ω_k² + u²), (11)

where Ω_k² are the eigenvalues of ω^½(ω + 2K)ω^½, U holds its orthonormal eigenvectors, and f_k = 2 (Uᵀ ω^½ d)_k². An orthogonal U preserves length, so Σ f_k = Σ 2ω_n d_n² whatever K is. That sum is ⟨0|[z, [H, z]]|0⟩, and [H, z] = −∂/∂z gives [z, −∂/∂z] = 1. Both u²α and u²αTDH tend to 1 at large u.

5. A one-function model by hand

Keep one excited function per direction, z φ0, with φ0 = e^(−r)/√π = Y00 u0/r and u0 = 2r e^(−r). The integral ∫0^∞ r^m e^(−br) dr = m!/b^(m+1) gives ⟨r⟩ = 4·3!/2^4 = 3/2, ⟨r²⟩ = 4·4!/2^5 = 3 and ⟨r³⟩ = 4·5!/2^6 = 15/2. Then ⟨z²⟩ = 1, so z φ0 is normalized and d = ⟨0|z·z|0⟩ = 1. Its excitation energy follows from (H − E0) z φ0 = [H, z] φ0 = −∂φ0/∂z = (z/r) φ0, which gives ω = ⟨z²/r⟩ = ⟨r⟩/3 = 1/2.

For K, write a p_z function as Y10 u(r)/r and expand v = Σ_l [4π/(2l + 1)] (r<^l/r>^(l+1)) Σ_m Ylm Ylm*. The angular integrals select l = 1, m = 0 and leave (4π/3) Y00² = 1/3:

K_nm = (1/3) ∫∫ u0u_n(r) (r</r>²) u0u_m(s) dr ds. (12)

Here u = (2/√3) r² e^(−r), normalized since ∫r⁴e^(−2r) dr = 3/4, and u0u = (4/√3) r³ e^(−2r). The regions s < r and s > r contribute equally, so K = (1/3)(16/3) I with

I = 2 ∫0^∞ s⁴ e^(−2s) ds ∫s^∞ r e^(−2r) dr = 2 ∫0^∞ s⁴ (s/2 + 1/4) e^(−4s) ds

= 2 [120/(2·4096) + 24/(4·1024)] = 2 [15/1024 + 6/1024] = 21/512.

Hence K = (16/9)(21/512) = 7/96 = 0.072917 Ha. With one transition f = 2ωd² = 1, and

Ω² = ω(ω + 2K) = (1/2)(1/2 + 7/48) = 31/96 = 0.322917, Ω = 0.568258 Ha.

The static polarizability falls from 1/ω² = 4 to 1/Ω² = 96/31 = 3.0968 bohr³, a division by 1 + 2K/ω = 1.291667. Setting a = b = Ω in (2) gives ∫du/(Ω² + u²)² = π/(4Ω³), so C6 = 3/(4Ω³). Without K this is 0.75/0.125 = 6. With K, Ω³ = 0.322917 × 0.568258 = 0.183500 and C6 = 0.75/0.183500 = 4.087. In this model the ratio of the two is (1 + 2K/ω)^(−3/2), which reaches 1 when the self-repulsion K is negligible against ω. Both versions have the R^−6 law and unit oscillator strength.

6. The full calculation

The exact static value has a closed form. On a radial function r^a e^(−r) with l = 1, the operator −½ d²/dr² + 1/r² − 1/r + ½ acts through

(r^a e^(−r))″ = [a(a − 1) r^(a−2) − 2a r^(a−1) + r^a] e^(−r),

and yields

{[1 − a(a − 1)/2] r^(a−2) + (a − 1) r^(a−1)} e^(−r). (13)

The first-order equation (H − E0) φ1 = −z φ0 per unit field, with φ1 = Y00 cosθ w(r)/r, requires this operator to turn w into −r u0 = −2r² e^(−r). By (13), r² e^(−r) goes to r e^(−r), and ½ r³ e^(−r) goes to (−r + r²) e^(−r). Their sum goes to r² e^(−r), so w = −2(r² + r³/2) e^(−r) = −(r + r²/2) u0. Then α(0) = −2⟨0|z|φ1⟩, the angular average of cos²θ is 1/3, and

α(0) = (2/3)(⟨r²⟩ + ⟨r³⟩/2) = (2/3)(3 + 15/4) = 9/2.

For the frequency dependence the p channel was expanded in the twenty functions r^a e^(−r), a = 2 to 21. With G(m) = m!/2^(m+1), the overlap is G(a + b), the excitation operator is [1 − b(b − 1)/2] G(a + b − 2) + (b − 1) G(a + b − 1) by (13), the dipole element is 2G(a + 2)/√3 (from z = r √(4π/3) Y10), and (12) reduces to finite sums of factorials as in section 5. The basis was orthonormalized in high-precision arithmetic and diagonalized to give ω_n, d_n and K. Equation (7) gives, with u in Ha and α in bohr³:

u = 0: α = 4.500, αTDH = 3.692, ratio 0.8205
u = 0.25: α = 3.313, αTDH = 2.817, ratio 0.8504
u = 0.5: α = 1.905, αTDH = 1.703, ratio 0.8936
u = 1: α = 0.7424, αTDH = 0.7002, ratio 0.9431
u = 2: α = 0.2245, αTDH = 0.2192, ratio 0.9766

The ratio stays below 1, as (10) requires, and approaches 1 at large u, as the sum rule requires. The static TDH value is 17.95% below the exact 9/2. The lowest excitation moves from the exact 1s–2p value 0.375 Ha to Ω = 0.3875 Ha. The spurious correlation energy (6) of one atom, by Gauss–Legendre quadrature over u, is −0.00393 Ha from this one p channel.

The integrals (3) and (9) were done by 120-point Gauss–Legendre quadrature with u = (1 + t)/(1 − t), −1 < t < 1:

C6 = 6.499 Ha bohr^6, C6,RPA = 4.742 Ha bohr^6.

The ratio is 4.742/6.499 = 0.7296, an error of −27.0% relative to the exact value. Dividing (9) by (3) shows that this ratio is the mean of (αTDH/α)² with weight α². It accordingly lies above the static 0.8205² = 0.673, since the listed ratios rise with u. With 1 Ha bohr^6 = 0.59753 eV Å^6 the coefficients are 3.883 and 2.833 eV Å^6. At R = 10 bohr the leading terms −C6/R^6 are −6.499 × 10^−6 Ha and −4.742 × 10^−6 Ha; these are leading terms, not full interaction energies.

7. The same result without the dipole expansion

The argument might be defended by suspecting the reduction from (6) to (9). Equation (6) can be evaluated directly for the pair. Each atom carried uncontracted Gaussians with exponents 0.03 × 2.5^k (14 s), 0.015 × 2.3^k (10 p) and 0.03 × 2.5^k (5 d), k = 0, 1, 2, …; the orbitals were eigenfunctions of the isolated atom in −1/r; K and W were full Coulomb integrals; and Σ ln(1 + p) of the pair minus that of two atoms was integrated with 40 points on the same map. The RPA energies are −7.830 × 10^−8, −6.668 × 10^−9 and −1.174 × 10^−9 Ha at R = 20, 30 and 40 bohr. The products −ΔE R^6, in Ha bohr^6, are:

RPA: 5.0113, 4.8608, 4.8091
RPA with PA = PB = 0 and W kept: 6.8190, 6.6405, 6.5791
second-order sum Σ W²/(ω_n + ω_m): 6.8190, 6.6405, 6.5791

The values lie above their limits. Tr X equals the sum of squares of the elements of A^−½ Q B^−½, which separates by the angular momenta of the two atoms, so the (p, d) and (d, d) channels add attractive terms in R^−8 and R^−10. The product is thus a quadratic in x = 1/R² up to terms in R^−6. Lagrange extrapolation to x = 0 has weights R1⁴/[(R1² − R2²)(R1² − R3²)] and its permutations, here 160000/600000 = 4/15, −810000/350000 = −81/35 and 2560000/840000 = 64/21. For RPA,

(4/15)(5.0113) − (81/35)(4.8608) + (64/21)(4.8091) = 1.3363 − 11.2493 + 14.6563 = 4.743.

The other two rows extrapolate to 6.501. These differ from 4.742 and 6.499 by about 0.03%. Removing the intra-atomic kernel, and nothing else, moves the coefficient from the RPA value to the exact one within that margin, which locates the error where section 3 placed it.

A static calculation shows the same mechanism without response matrices. In the s and p part of this basis, at field F = 0.0005 a.u., the ground orbital was found for three Hamiltonians and α taken as −⟨z⟩/F. The bare atom gives 4.5007 bohr³. Adding self-consistently the Hartree potential of the induced density gives 3.6927. Adding Hartree and exchange operators together gives 4.5007. The offsets of less than 0.001 from 4.5 and 3.692 contain both the finite field and the finite basis, which were not separated.

8. The coefficient depends on the input orbitals

Since (9) is built from χ0, there is no single RPA value of C6. The calculation was repeated with self-consistent spin-polarized PBE orbitals in the same s and p basis, with the exchange-correlation potential on a numerical grid. The 1s eigenvalue is −0.2791 Ha in place of −1/2. The results are α0(0) = 5.464, αTDH(0) = 4.526 bohr³ and C6,RPA = 6.18 Ha bohr^6 (3.69 eV Å^6), 4.9% below the exact value.

The worse input gives the better coefficient. The numbers show two errors of opposite sign in the static polarizability: α0(0) is too large by the factor 5.464/4.5 = 1.214, and self-screening multiplies it by 4.526/5.464 = 0.828, for a product of 1.006. That the shallower PBE level is what enlarges α0 is a conjecture here. The proof of αTDH < α0 still applies, but α0 is no longer the exact α, so (10) gives no bound on C6 for this input. The compensation is also not uniform in frequency: αTDH is 0.6% high at u = 0 while the integral of its square is 4.9% low, so it must lie below the exact α over some range of finite u. Agreement of a static polarizability, like agreement of the power law, does not fix C6.

Recommendation

The claim of exactness should be withdrawn and replaced by equation (9) with its conditions: non-overlapping spherical atoms, isolated-atom input orbitals, leading order in 1/R. Any quoted RPA coefficient should name its input orbitals, and a claim that it equals the exact C6 needs a demonstration that ∫αA,TDH αB,TDH du equals ∫αA αB du, which (10) rules out for two hydrogen atoms with exact orbitals.
